# Remote bands and the conduction-band mass in the Kane model, part 1

(Sections cited here and not found follow in the second part.)

## Conduction-band mass in the Kane model and the share of the remote bands

### Problem

A zinc-blende semiconductor (point group $T_d$) has at the zone centre an s-like conduction orbital $|S\rangle$, unchanged by every operation of $T_d$, and a valence triplet $|X\rangle,|Y\rangle,|Z\rangle$, written $|X_i\rangle$, that transforms like $x,y,z$. With spin these are eight states: the conduction doublet $\Gamma_6$ at $E_c=E_g>0$, the quartet $\Gamma_8$ at energy $0$, and the split-off doublet $\Gamma_7$ at $-\Delta$. All other zone-centre states $|r\rangle$, with energies $E_r$, are called remote. The crystal potential $V(\mathbf r)$ is local. Spin-orbit coupling is kept only inside the valence triplet and only as a $\mathbf k$-independent term. The free-electron mass is $m$, and $C=\hbar^2/2m=3.80998$ eV Å$^2$. Define

$$E_P=\frac{2}{m}\,|\langle S|p_z|Z\rangle|^2,\qquad F=\frac1m\sum_r\frac{|\langle S|p_z|r\rangle|^2}{E_c-E_r}.$$

The three parameter sets below are input data of the problem, labelled by the material each is meant to represent. They are given, not computed here; their digits define the exercise and are not offered as reference values.

| | $E_g$ (eV) | $\Delta$ (eV) | $E_P$ (eV) | $F$ |
|---|---|---|---|---|
| GaAs | 1.519 | 0.341 | 28.8 | $-1.94$ |
| InAs | 0.417 | 0.39 | 21.5 | $-2.90$ |
| InSb | 0.235 | 0.81 | 23.3 | $-0.23$ |

(a) Find which zone-centre states contribute to the curvature of the conduction band at $\mathbf k=0$, and show that

$$R\equiv\frac{m}{m_c}=1+2F+\frac{E_P}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right).$$

(b) Discuss the sign of $F$, and find $F$ for one remote triplet at distance $D$ above $E_c$.

(c) Solve the eight-state Kane Hamiltonian, and find for which $k$ the parabola $E_g+\hbar^2k^2/2m_c$ holds. Find the order in $k$ at which the two conduction states split.

(d) Evaluate each term of $R$, and $m_c$, for the three materials.

(e) The remote share is $s=2F/R$. Relate it to the change of mass caused by the remote bands and evaluate it. How much of the variation among the materials is due to the gap?

(f) How well do the data determine $s$ when $F$ is chosen so as to reproduce a known mass?

(g) Compute $F$ in two models where it is not an input: a fourteen-state model with one explicit remote triplet, and a plane-wave pseudopotential model of a zinc-blende crystal.

### Solution

#### (a) The mass formula

A Bloch state is $\psi=e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$ with $u$ periodic. Since $\mathbf p=-i\hbar\nabla$, the product rule gives $\mathbf p\,e^{i\mathbf k\cdot\mathbf r}u=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u$. A local potential commutes with the exponential, so $u$ is an eigenfunction of

$$H(\mathbf k)=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}+V+H_{so}=H_0+H_1+Ck^2,\qquad H_1=\frac{\hbar}{m}\,\mathbf k\cdot\mathbf p,$$

where $H_0=p^2/2m+V+H_{so}$ is the zone-centre Hamiltonian. The full spin-orbit operator contains $\mathbf p$ and would add a term linear in $\mathbf k$; by assumption this term is dropped. A nonlocal potential would also add $\mathbf k$-dependent terms, and the velocity operator would then differ from $\mathbf p/m$.

The term $Ck^2$ is a number, so it is removed by writing $E'=E-Ck^2$ and solving $(H_0+H_1)u=E'u$. Split $u$ into its two components $c$ on the doublet $|S\uparrow\rangle,|S\downarrow\rangle$ and its components $o$ on all other zone-centre states. The eigenvalue equation becomes the pair

$$(E'-H_{cc})\,c=H_{co}\,o,\qquad (E'-H_{oo})\,o=H_{oc}\,c .$$

The second gives $o=(E'-H_{oo})^{-1}H_{oc}c$ whenever $E'$ is not an eigenvalue of $H_{oo}$, which holds near $E_c$ at small $k$. Inserting it in the first gives an exact $2\times2$ equation,

$$E'c=\left[H_{cc}+H_{co}\,(E'-H_{oo})^{-1}H_{oc}\right]c. \tag{1}$$

The blocks $H_{co}$ and $H_{oc}$ come from $H_1$ alone, because $H_0$ is diagonal in the zone-centre states. Each is of order $k$. To order $k^2$ the resolvent between them can therefore be taken at $\mathbf k=0$, that is at $E'=E_c$ and $H_{oo}=H_0$. With $\Pi_\lambda$ the projector on the level of energy $E_\lambda$,

$$H^{\rm eff}_{\sigma\sigma'}=E_c\,\delta_{\sigma\sigma'}+\langle S\sigma|H_1|S\sigma'\rangle+\frac{\hbar^2}{m^2}\sum_{ij}k_ik_j\sum_{\lambda\neq c}\frac{\langle S\sigma|p_i\,\Pi_\lambda\,p_j|S\sigma'\rangle}{E_c-E_\lambda}. \tag{2}$$

Symmetry fixes the form of every term. Three kinds of operation of $T_d$, taken about an atom, are needed: the twofold rotations about the cube axes, such as $C_{2z}:(x,y,z)\to(-x,-y,z)$; the threefold rotation about $[111]$, which permutes $x\to y\to z\to x$; and, in part (c), the mirrors that exchange two axes.

The first-order term vanishes. Under $C_{2z}$ the orbital $S$ is unchanged and $p_x$ changes sign, so $\langle S|p_x|S\rangle$ equals its own negative. The same holds for $p_y$, and for $p_z$ with $C_{2x}$.

For the second-order term take first an orbital level without spin-orbit coupling, and consider the three vectors $|w_i\rangle=\Pi_\lambda p_i|S\rangle$. The projector commutes with the symmetry operations, $S$ is invariant, and $p_i$ transforms like $x_i$, so the $w_i$ transform like $x,y,z$. Their overlaps $N_{ij}=\langle w_i|w_j\rangle=\langle S|p_i\Pi_\lambda p_j|S\rangle$ are unchanged by the operations, which are unitary. $C_{2z}$ gives $N_{xz}=-N_{xz}$ and $N_{yz}=-N_{yz}$, $C_{2x}$ gives $N_{xy}=-N_{xy}$, and the threefold rotation gives $N_{xx}=N_{yy}=N_{zz}$. Hence $N_{ij}=N_\lambda\delta_{ij}$. Either $N_\lambda=0$, or the level contains three orthogonal vectors of equal length that transform like $x,y,z$. Only levels that contain such a triplet (symmetry $T_2$, also called $\Gamma_{15}$) couple to $S$; a singlet or doublet level has no room for three orthogonal vectors. Moreover $\sum_{ij}k_ik_jN_{ij}=k^2N_\lambda$, with $N_\lambda=N_{zz}=\sum_{n\in\lambda}|\langle n|p_z|S\rangle|^2$, so the contribution is isotropic.

The remote levels carry no spin-orbit coupling, and $\mathbf p$ does not act on spin. Their part of (2) is

$$\delta_{\sigma\sigma'}\,\frac{\hbar^2k^2}{m^2}\sum_r\frac{|\langle S|p_z|r\rangle|^2}{E_c-E_r}=\delta_{\sigma\sigma'}\,\frac{\hbar^2k^2}{m}\,F=2F\,Ck^2\,\delta_{\sigma\sigma'},$$

where the sum runs over orbital states and $\hbar^2/m=2C$. This is the origin of the factor 2 in front of $F$.

For the valence triplet a phase convention is needed. Without spin the zone-centre Hamiltonian is a real operator, so $S$ and $X_i$ can be taken real, and matrix elements of $-i\hbar\nabla$ between real functions are imaginary. The rotations $C_2$ make $\langle S|p_i|X_j\rangle$ vanish for $i\neq j$ and the threefold rotation makes the diagonal ones equal. Write

$$\langle S|p_i|X_j\rangle=\frac{im}{\hbar}P\,\delta_{ij},\qquad \langle S|H_1|X_j\rangle=iPk_j,\qquad\langle X_j|H_1|S\rangle=-iPk_j,$$

with $P$ real and, by the choice of the common sign of the $X_j$, positive. Then $E_P=(2/m)(mP/\hbar)^2=2mP^2/\hbar^2=P^2/C$.

The spin-orbit operator is $\sum_l A_l\sigma_l$ with $\mathbf A=(\hbar/4m^2c^2)\,\nabla V\times\mathbf p$. Each $A_l$ is Hermitian and imaginary, so its matrix between the real $X_i$ is $i$ times a real antisymmetric matrix. Under rotations $\mathbf A$ turns like a vector, so $A_z$ is unchanged by $C_{2z}$, while $X$ and $Y$ change sign and $Z$ does not; this removes $\langle X|A_z|Z\rangle$ and $\langle Y|A_z|Z\rangle$. Only $\langle X|A_z|Y\rangle=-\langle Y|A_z|X\rangle$ remains, and the threefold rotation gives $A_x$ and $A_y$ the same constant. Thus $A_l=\lambda_{so}L_l$ inside the triplet, with $(L_l)_{ij}=-i\epsilon_{lij}$, and $H_{so}=\lambda_{so}\Lambda+\text{const}$, where $\Lambda=\mathbf L\cdot\boldsymbol\sigma$.

The spectrum of $\Lambda$ follows from one product of matrices:

$$(L_aL_b)_{ij}=(-i)^2\epsilon_{aim}\epsilon_{bmj}=\epsilon_{aim}\epsilon_{bjm}=\delta_{ab}\delta_{ij}-\delta_{aj}\delta_{ib}.$$

Setting $a=b$ and summing gives $L^2=3-1=2$. Subtracting the product in the other order gives $[L_a,L_b]_{ij}=\delta_{ai}\delta_{bj}-\delta_{aj}\delta_{bi}=\epsilon_{abc}\epsilon_{cij}=i\epsilon_{abc}(L_c)_{ij}$. With $\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abc}\sigma_c$,

$$\Lambda^2=L^2+i\epsilon_{abc}L_aL_b\,\sigma_c=2+\frac i2\,\epsilon_{abc}[L_a,L_b]\,\sigma_c=2+\frac i2\,(2iL_c)\,\sigma_c=2-\Lambda,$$

where $\epsilon_{abc}\epsilon_{abd}=2\delta_{cd}$ was used. So $(\Lambda-1)(\Lambda+2)=0$ and the eigenvalues are $1$ and $-2$. The trace of $\Lambda$ is zero because the Pauli matrices are traceless; with six states in all, $n_1-2n_{-2}=0$ and $n_1+n_{-2}=6$ give four states at $1$ (the quartet, $j=3/2$) and two at $-2$ (the doublet, $j=1/2$). Placing the quartet at zero and the doublet at $-\Delta$ fixes $H_{so}=(\Delta/3)(\Lambda-1)$. The projectors are the linear functions of $\Lambda$ that equal 1 on one eigenvalue and 0 on the other:

$$\Pi_{3/2}=\frac{2+\Lambda}{3},\qquad \Pi_{1/2}=\frac{1-\Lambda}{3}.$$

In (2) a valence level contributes $\sum_{ij}(iPk_i)\langle X_i\sigma|\Pi|X_j\sigma'\rangle(-iPk_j)=P^2\sum_{ij}k_ik_j\langle X_i\sigma|\Pi|X_j\sigma'\rangle$ in the numerator. The matrix $\Lambda_{ij}=-i\epsilon_{lij}\sigma_l$ is antisymmetric in $i,j$ and $k_ik_j$ is symmetric, so $\Lambda$ drops out for every direction of $\mathbf k$ and every pair of spins:

$$\sum_{ij}k_ik_j\langle X_i\sigma|\Pi_{3/2}|X_j\sigma'\rangle=\tfrac23k^2\delta_{\sigma\sigma'},\qquad\sum_{ij}k_ik_j\langle X_i\sigma|\Pi_{1/2}|X_j\sigma'\rangle=\tfrac13k^2\delta_{\sigma\sigma'}. \tag{3}$$

For $\mathbf k$ along $z$ this says that $|Z\uparrow\rangle$ lies with weight $2/3$ in the quartet and $1/3$ in the doublet. The energy denominators are $E_g-0$ and $E_g-(-\Delta)$. The effective matrix is a multiple of the unit matrix, and restoring $Ck^2$ with $P^2=E_PC$ gives

$$E=E_g+Ck^2\left[1+2F+E_P\left(\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right)\right].$$

Comparing with $E_g+\hbar^2k^2/2m_c=E_g+Ck^2\,(m/m_c)$ identifies the bracket as $R$. The mass is a scalar and the same for both conduction states. It is convenient to name

$$B=\frac2{E_g}+\frac1{E_g+\Delta},\qquad K=\frac{E_PB}{3},\qquad R=1+2F+K,$$

where $K$ is the Kane term. For $\Delta\to0$ the six valence states are degenerate and $K=E_P/E_g$. For $\Delta\gg E_g$ the split-off doublet is too far away to matter and $K\to 2E_P/3E_g$. For $E_g\to0$ at fixed $\Delta$, $K$ dominates and $m_c/m\to3E_g/2E_P$, so the mass is proportional to the gap. For an inverted order, $E_g<0$, the $\Gamma_6$ doublet lies below the quartet and is no longer the conduction band, so the formula does not give the conduction mass.

#### (b) The sign of $F$

Every numerator in $F$ is non-negative, so each term has the sign of $E_c-E_r$. This is level repulsion: the valence states lie below $S$ and push it up as $k$ grows, which lightens the electron, while triplets above $S$ push it down and make the electron heavier. If all remote $T_2$ triplets lie above $E_c$, then $F\le0$. Triplets below the valence band, such as the $T_2$ part of filled $d$ shells, add positive terms. The lowest valence state, an s-like singlet, adds nothing by the selection rule of part (a).

For one triplet $X'_i$ at $E_r=E_c+D$, with real orbitals, $\langle S|H_1|X'_j\rangle=iP'k_j$ and $E_P'=P'^2/C=(2/m)|\langle S|p_z|Z'\rangle|^2$. Only $Z'$ couples through $p_z$, so

$$F=\frac1m\cdot\frac{mE_P'/2}{-D}=-\frac{E_P'}{2D},\qquad 2F=-\frac{E_P'}{D}. \tag{4}$$

This has the form of the Kane term at $\Delta=0$ with the gap replaced by $-D$.

The formula fixes signs but not sizes, and the nearest triplet need not be strongly coupled. If the two atoms of the cell are made equal (the diamond limit), inversion about the bond centre becomes a symmetry. It exchanges the atoms $a$ and $b$ and reverses p orbitals. In an atomic-orbital picture the conduction state $S$ is the antibonding $s_a-s_b$, which is odd; the valence triplet is the bonding $p_a-p_b$, which goes to $-p_b+p_a$ and is even; the first conduction triplet is $p_a+p_b$, which is odd. Since $\mathbf p$ is odd it joins only states of opposite parity, so $E_P\neq0$ is allowed and $E_P'=0$. In a zinc-blende crystal $E_P'$ for this triplet exists only through the difference between the two atoms.

The band-edge mass formula is now derived, only triplets that transform like $x,y,z$ contribute to it, and the sign of $F$ follows from whether the remote triplets lie above or below $S$. What remains is the range of the parabola and the spin splitting, the values for the three materials, how well the remote share is determined, and two models in which $F$ is computed.
